Why Tensile and Compressive Alloy Films Need Not Roughen Alike

Grow Si0.6Ge0.4 at 823 K and 0.1 nm/s on silicon, where it is compressed by 1.68 % if the lattice parameter is taken as linear in composition. In the model worked out below, a surface ripple of wavelength 43 nm grows by a factor e for every 57 nm of film. Now grow the same alloy under the same conditions on relaxed Si0.2Ge0.8, where it is stretched by 1.68 %. The same ripple decays, at 1.81×10⁻³ s⁻¹, slightly faster than it grew before (1.75×10⁻³ s⁻¹). In the model, only the sign of the strain has changed.

**The belief and its sound core**

The belief is that this cannot happen. Roughening is driven by the release of elastic energy, elastic energy is quadratic in stress, and so tension and compression of equal size must roughen a film equally.

For a one-component film the argument is sound under stated conditions: linear elasticity, constant surface energy, no surface stress and a mobility independent of strain. For a free surface of any shape, reversing the misfit stress reverses every stress in the film. The energy density W at each surface point is unchanged, so the same h(x,t) results, even at large amplitude.

The growth rate is needed for comparison. Let e be the elastic in-plane strain, positive in tension, and M = E/(1−ν) the biaxial modulus, with E Young's modulus and ν Poisson's ratio. The flat film carries σ₀ = Me along x and y. Film and substrate have the same isotropic moduli. The surface is

h = Vt + H cos kx, with kH ≪ 1,

where V is the deposition rate, and z is measured from the mean surface, negative inside the film.

The surface normal is (−∂h/∂x, 1) to first order. Zero traction therefore requires σzz = 0 and σxz = σ₀ ∂h/∂x = −σ₀kH sin kx at z = 0. Take the stress function φ = βz exp(kz) cos kx, with σxx = ∂²φ/∂z², σzz = ∂²φ/∂x² and σxz = −∂²φ/∂x∂z. It is biharmonic and vanishes at z = 0, so σzz = 0 there. Its shear stress is βk sin kx, hence β = −σ₀H. The change in σxx at the surface is 2kβ cos kx, of amplitude −2σ₀kH: crests are relaxed, troughs more strongly stressed. In plane strain σyy changes by ν times as much, so the trace of the stress changes by

τ = −2(1+ν)MekH.

The in-plane elastic strain of the flat film is e in both directions and σzz = 0, so W changes by eτ = −2(1+ν)Me²kH. An atom of volume Ω then has the chemical potential change

μ₁ = Ωγk²H − Qe²kH, Q = 2(1+ν)ΩM,

where γ is the surface energy and k²H the curvature. Let atoms move in a surface layer of thickness δ with diffusivity D, and write Θ for the thermal energy kT. The volume flux is −(δD/Θ) ∂μ/∂x, and its divergence gives

s = (δD/Θ)(Qe²k³ − Ωγk⁴).

The sign of e has dropped out. The belief fails when this result is carried over to a film in which "the" chemical potential is replaced by two.

**What an atom's size adds**

Let the film be A(1−c)B(c), with mean B fraction b and a = 1−b. Its stress-free size strain is η(c−b), so η > 0 means that B is larger. Here A is Si and B is Ge. Moduli and surface energy do not depend on c, and mixing is ideal.

For a layer of N atoms with free energy G = N g(c), differentiation with respect to the two atom numbers gives

μ_B = g + (1−c)g′, μ_A = g − cg′.

At fixed total in-plane strain, a larger c takes up size strain and changes the elastic energy per atom at the rate −Ωη tr σ. With curvature and mixing included, and constants dropped,

μ_B = Ω[γκ + W − (1−c)η tr σ] + Θ ln c
μ_A = Ω[γκ + W + cη tr σ] + Θ ln(1−c),

where κ is the curvature. The terms in η tr σ are linear in stress, and this is where the sign can enter. A large atom has a lower chemical potential where the film is less compressed or more stretched; a small atom has the opposite preference.

Under compression the crest is the less compressed place, so large atoms are driven to crests and small ones to troughs. Under tension the crest is the less stretched place, and both preferences reverse. If the species move equally fast, this exchange carries no net volume at first. If the large atoms are faster, more material reaches the crest than leaves it under compression, which works against the smoothing by capillarity; under tension the same imbalance helps to fill the troughs.

**Stress from the buried composition**

The exchange changes the composition, and buried material keeps the composition it had at burial. Let the composition ripple be c₁(z) cos kx, with surface value u. In plane strain,

εxx = [(1−ν²)σxx − ν(1+ν)σzz]/E + (1+ν)ηc₁ cos kx,

and likewise for εzz. Strain compatibility then gives ∇⁴φ = −Mη∇²(c₁ cos kx).

Take first c₁ = u exp(pz). A particular solution is P exp(pz) cos kx with P = −Mηu/(p²−k²). Zero traction on the flat surface requires φ = 0 and ∂φ/∂z = 0 at z = 0, which is met by

φ = P[exp(pz) − exp(kz) + (k−p)z exp(kz)] cos kx.

The Laplacian of z exp(kz) cos kx is 2k exp(kz) cos kx, and (k−p)P = Mηu/(k+p). At the surface, therefore,

σxx + σzz = −Mηu + 2Mηm, m = ku/(k+p).

This m equals k∫c₁(z)exp(kz)dz taken over the film, and by superposition the result holds for any profile built from exponentials. With σyy = ν(σxx+σzz) − Eηu and E = (1−ν)M, the composition adds 2M[(1+ν)ηm − ηu] to the trace. Together with the ripple's own part,

τ = 2(1+ν)Mψ − 2Mηu, ψ = ηm − ekH.

A layer deposited at time t′ lies at depth V(t−t′), so m is an average over the past with weight kV exp[−kV(t−t′)]. Differentiation gives

dm/dt = kV(u − m).

**Two species balances**

Now linearize the chemical potentials. The flat film has tr σ = 2Me. The term −(1−c)η tr σ therefore changes by −aητ + 2Meηu, and the term cη tr σ by bητ + 2Meηu. The part common to both species is eτ + 2Meηu = 2(1+ν)Meψ. Hence

μ_A1 = F + bS − Θu/a
μ_B1 = F − aS + Θu/b
F = Ωγk²H + Qeψ
S = Ωητ = Qηψ − 2ΩMη²u.

Let the diffusivities be D_A and D_B, and define ΔD = D_B−D_A, D̄ = aD_A+bD_B, D* = bD_A+aD_B and K = k²δ/Θ. The height changes by the sum of both flux divergences:

dH/dt = −K(aD_A μ_A1 + bD_B μ_B1)
= −K[D̄F − abΔD S + ΘΔD u].

The mobile layer gains B from the deposit and from diffusion, and loses it by burial:

δ ∂c/∂t = Vb − (divergence of B flux) − c ∂h/∂t.

To first order the last term contributes −Vu − b dH/dt. Inserting dH/dt leaves

δ du/dt = −Vu − Kab(D_B μ_B1 − D_A μ_A1)
= −Vu − K[abΔD F − abD*S + ΘD*u].

The second form uses D_B/b + D_A/a = D*/(ab). With the equation for m, these are three linear equations for H, u and m.

They show what is needed to break the symmetry. If η = 0, then S = 0 and F = (Ωγk² − Qe²k)H, so only e² appears. If ΔD = 0, reverse e, u and m together: F is unchanged and S changes sign, so the height equation is unchanged and every term of the other two changes sign. The growth rates are again the same for +e and −e. In linear theory, therefore, neither unequal size nor unequal mobility is enough alone.

The example shows the same thing. With both diffusivities set to D̄ and η kept, the fastest growth rate is 4.2×10⁻⁴ s⁻¹ for either sign. With η = 0 as well it is 2.5×10⁻⁴ s⁻¹ for either sign. Size difference alone makes the film less stable, but impartially.

This is a statement about small ripples. At finite amplitude the model still keeps its behaviour when e and η are reversed together. With equal mobilities and b = 1/2, exchanging the names of the species then restores the stress-sign symmetry for any amplitude. For other compositions this argument is not available.

**Fast deposition: a stable window in tension**

When V is large, burial removes composition differences before they build up, and u and m tend to zero. Then ψ = −ekH, and the height equation becomes

s = −K[D̄(Ωγk² − Qe²k) + abΔD Qηek]
= (δD̄/Θ)[Qe(e−e_c)k³ − Ωγk⁴], e_c = abηΔD/D̄.

The factor e² of the one-component film has become e(e−e_c). For ηΔD > 0 this is larger than e² in compression. For 0 < e < e_c it is negative, and every wavelength decays.

Take D_Si = 10 and D_Ge = 100 nm²/s, b = 0.4 and η = 0.042. Then D̄ = 0.6×10 + 0.4×100 = 46 nm²/s and

e_c = 0.24 × 0.042 × 90/46 = 0.0197.

The tensile strain 0.0168 lies inside the window. The factor e(e−e_c) is −0.49×10⁻⁴ in tension and +6.1×10⁻⁴ in compression, against 2.8×10⁻⁴ for one component.

For |e| much smaller than e_c, the compressive film has growing ripples up to k ≈ Qe_c|e|/(Ωγ). At fixed film composition, with the misfit lowered by changing the substrate, the band then narrows in proportion to |e|, not to e², so the relative departure from the one-component model is greatest at small misfit. On a pure A substrate the misfit is lowered through b instead: e = −bη, the factor becomes e²D_B/D̄, the enhancement levels off at D_B/D_A, and the band again narrows as e² at small b.

The preference belongs to the product ηΔD, not to compression as such. Exchange the two diffusivities, so that the larger species is the slower one, and the fastest growth rate becomes 2.0×10⁻³ s⁻¹ in tension and 2.4×10⁻⁷ s⁻¹ in compression.

**Finite deposition rate**

Composition is not negligible in the example. Diffusion evens out composition at a rate that matches burial when V is about k²δD*. At 43 nm, k = 0.145 nm⁻¹, and with D* = 64 nm²/s and δ = 0.14 nm this gives 0.19 nm/s, more than the actual 0.1 nm/s. A condition for neutral ripples at any V is therefore useful.

Set all time derivatives to zero, so m = u, and write X = S − Θu/(ab). The height equation gives F = abΔD X/D̄. The layer equation then reads

Vu = Kab(D* − abΔD²/D̄)X = Kab(D_A D_B/D̄)X,

because D̄D* − abΔD² = (a+b)²D_A D_B = D_A D_B. Define

r = k²δD_A D_B/(D̄V), q = abQη²/Θ, g = 1 − 2νabΩMη²/Θ.

Then u = r abX/Θ. With m = u and Q − 2ΩM = 2νΩM,

abX/Θ = −(abQη/Θ)ekH − gu,

and therefore

u = −[r/(1+rg)](abQη/Θ)ekH.

The height condition is Ωγk²H + Qe(ηu − ekH) = ΔDΘu/(D̄r). Inserting u and dividing by kH gives

Ωγk = Q[e² + (rqe² − ee_c)/(1+rg)].

The left side is capillarity, the right side the elastic drive. For r → 0 the bracket is e(e−e_c), as found above. For r → ∞ it tends to e²(1+q/g), which is positive for both signs as long as g > 0, as in the example below. Slow deposition thus brings the tensile instability back: the surface composition has time to adjust, and the net transport is no longer ruled by the faster species.

Now put in numbers at 43 nm. With Q = 55.4 eV, Ω = 0.021 nm³, γ = 6.24 eV/nm² and Θ = 0.0709 eV, one finds r = 0.64, q = 0.33 and g = 0.93. Capillarity asks for

Ωγk/Q = 0.131 × 0.145/55.4 = 3.4×10⁻⁴.

The bracket is

compression: [2.82 + (0.60 + 3.31)/1.60]×10⁻⁴ = 5.3×10⁻⁴
tension: [2.82 + (0.60 − 3.31)/1.60]×10⁻⁴ = 1.1×10⁻⁴.

The compressive drive exceeds the demand and the tensile drive falls short. The one-component value, 2.8×10⁻⁴, also falls short: that model would smooth this ripple under either sign. Its fastest ripple has a wavelength of 70 nm and needs 394 nm of film per factor e, not 57 nm.

The growth rates come from the three equations, not from the neutral condition. In tension no growing mode was found for k between 0.001 and 1 nm⁻¹. The rate closest to zero, −2.6×10⁻¹⁰ s⁻¹, belongs to very long waves, whose decay slows as k³. Lowering the deposition rate at fixed temperature and strain makes the tensile film unstable below 0.015 nm/s, a value on which the neutral condition and the growth rates agree. The stated 0.1 nm/s is about seven times higher.

In compression the growing crests are enriched in Ge by 0.013 in atomic fraction per nanometre of ripple amplitude, as the size argument requires. As a test of the linearization, this mode and a growing tensile mode at 3 % strain were put back into the nonlinear species balances with kH = 10⁻³. The largest mismatch was 6×10⁻⁶, measured against dH/dt in the height balance and against the burial term Vu in the layer balance.

**How far the example can be trusted**

The elastic constants, surface energy and lattice mismatch are rough values for SiGe, and the temperature and deposition rate are ordinary for its epitaxy. The real lattice parameter is not quite linear in composition: the two substrates give about −1.5 % and +1.7 %, with η near 0.040. The fastest compressive ripple then has a wavelength near 50 nm and needs about 95 nm of film per factor e, while the tensile film remains stable. Ge is the larger atom and is assumed here to be the more mobile one. The tenfold ratio and the absolute diffusivities are round model values; they set e_c and the critical deposition rate, so neither number is a prediction for a given reactor. The stable window itself depends on the ratio. Here the tensile strain is bη, and e_c exceeds it only if D_Ge/D_Si > 2a/(a−b) = 6. Below that ratio long ripples grow in tension at any deposition rate, though just below it and at 0.1 nm/s they grow extremely slowly.

One assumption that real films can break is the absence of dislocations. Balancing the line energy of a 60° dislocation against the misfit work it gains gives the critical thickness h_d from

h_d = [B₀(1−ν/4)/(4π(1+ν)|e|)] [ln(h_d/B₀) + 1],

with Burgers vector B₀ = 0.39 nm. The result is 4.7 nm, far below the 57 nm needed for one factor e. The comparison thus applies only to a film that stays coherent well beyond equilibrium. Slow formation of dislocations can allow this for a time, but the empirical limit for metastable growth at this misfit and temperature is roughly 30 nm, so a real film is likely to begin relaxing before 57 nm have been grown. As dislocations relax the strain towards zero, the elastic drive tends to zero for both signs.

Germanium also tends to segregate to the surface. Suppose the mobile layer holds a Ge fraction of 0.9 while the film still incorporates 0.4. The fast-deposition argument, with fluxes weighted by the layer composition, gives

e_c = 0.042 × (0.6×0.9×100 − 0.4×0.1×10)/(0.1×10 + 0.9×100) = 0.025.

The window widens by about a quarter.

Other neglected effects can break the sign symmetry even in one component. A surface stress of roughly 1 N/m adds a traction about 5 % of the misfit traction at 43 nm. Anharmonic elasticity, with a rough coefficient of 5, changes the modulus by about 8 %, in opposite directions for the two signs. In the alloy, the dependence of modulus on composition adds a term about 5 % of the size term in the flat film. Transport is driven by changes along the ripple, and there the share is about 9 %, because the added term is quadratic in stress and the size term is linear.

Strain-dependent diffusion is larger. If the barrier shifts by roughly 3 eV per unit strain, diffusivities change by a factor exp(3×0.0168/0.0709) ≈ 2, up for one sign and down for the other. In a one-component film with the transport law used here, this alters how fast ripples grow, but not which wavelengths grow, since D multiplies the whole rate. Where attachment to the crystal is driven far from equilibrium, a stress-dependent rate enters at first order and can break the sign symmetry by itself. In the alloy, a common factor of 2 moves the critical tensile deposition rate to 0.030 nm/s at most, still below 0.1 nm/s. If the barriers of the two species shift unequally, the mobility ratio changes too, and with it e_c. Wetting and facets, which can stop small ripples from forming at all, have not been sized. Nor has the energy of steps: on a (001) surface it sets the cost of a shallow ripple and depends on the sign of the strain, which can make compressed films rougher than stretched ones without any alloy effect. The model shows one sufficient mechanism; it does not establish which one dominates in real SiGe films.

The argument from quadratic energy is right about W and incomplete about the alloy. Atoms respond to their own chemical potentials, and those contain a term linear in stress whenever the atoms differ in size. When burial is fast enough to keep composition differences small, unequal mobility turns that term into a net flow of material towards crests or troughs, according to the sign of the stress. The computed values are collected in the numerical output below.

Values computed for the example and the checks

```
Temperature: 823 K; kT: 0.0709 eV
Biaxial modulus: 165 GPa; Poisson ratio: 0.28
Surface energy: 1.0 J/m2 = 6.242 eV/nm2
Atomic volume: 0.021 nm3; mobile layer: 0.14 nm
Ge fraction: 0.4; size strain eta: 0.042
Ge fraction of tensile-case substrate: 0.8
Elastic strain magnitude: 1.68 %
Stress magnitude: 2.77 GPa
D_Si: 10 nm2/s; D_Ge: 100 nm2/s
Mean diffusivity Dbar: 46 nm2/s
Deposition rate: 0.10 nm/s
Q: 55.36 eV
Critical tensile strain e_c: 1.97 %
Ripple stress coefficient: -2.0000
Largest composition-stress error (E=1): 3.5e-10
Largest eigenmode balance residual: 6.4e-06
Compression: fastest wavelength 43.2 nm
Compression: growth rate 1.754e-03 1/s
Compression: thickness per e-fold 57.0 nm
Compression: gain in 100 nm 5.78
Compression: crest Ge change per nm height 0.0127
Tension: largest rate on k grid -2.59e-10 1/s
k grid: 0.001 to 1.0 1/nm
Tension: rate at compressive wavelength -1.812e-03 1/s
Tension: critical deposition rate 0.0148 nm/s
Same from neutral curve: 0.0148 nm/s
One component: wavelength 70.3 nm
One component: growth rate 2.536e-04 1/s, both signs
One component: thickness per e-fold 394 nm
Equal-mobility alloy: wavelength 58.8 nm
Equal-mobility alloy: rate 4.188e-04 1/s, both signs
Swapped mobilities, tension: rate 2.017e-03 1/s
Swapped mobilities, compression: rate 2.366e-07 1/s
Layer thickness times k: 0.020
Rough surface stress: 1.0 N/m
Surface-stress traction / misfit traction: 0.052
Rough modulus change per unit c: -0.23
Modulus term / size term: 0.046
Rough anharmonic coefficient: 5
Anharmonic modulus change: 8.4 %
Rough barrier change per unit strain: 3 eV
Diffusivity factor from strain: 2.04
Assumed Ge fraction of segregated layer: 0.9
e_c with segregated layer: 2.47 %
Burgers vector: 0.39 nm
Dislocation critical thickness: 4.7 nm
```
